# Silicon Oxidation with a Half-Order Interface Reaction

In a model of dry silicon oxidation at 1273 K, raising the oxygen pressure from 76 to 7600 Torr increases the initial growth rate from 22.1 to 221 nm/h, a factor of ten. The same change increases the parabolic coefficient, which governs thick oxides, from 1143 to 114276 nm²/h, a factor of one hundred. Yet the thickness reached after one hour grows from 18.5 to 185 nm, again a factor of ten, and so does the thickness after ten hours, when diffusion matters far more. The two pressure laws and their coexistence follow from one change to the Deal–Grove model: the interface reaction is of order one half in the dissolved oxygen.

## The interface reaction

Oxygen dissolves in the oxide as molecules, diffuses as molecules to the silicon, and is consumed there. Let $F$ be the number of O₂ molecules consumed per unit area and time, and $C_i$ the molecular concentration in the oxide at the silicon interface. Suppose that a molecule must first split into two atoms, which may recombine before they react. With $c$ the concentration of atoms at the interface, the net splitting rate is

$$F=k_dC_i-k_rc^2. \tag{1}$$

Recombination needs two atoms, hence $c^2$. The atoms are consumed by a first-order reaction, and each molecule supplies two of them:

$$k_ac=2F. \tag{2}$$

Both balances hold in a steady state in which no atoms escape back into the oxide. Inserting $c=2F/k_a$ into (1) and solving for $C_i$ gives

$$C_i=\frac{F}{k_d}+\frac{4k_r}{k_dk_a^2}F^2
=\frac{F}{k_d}+\frac{F^2}{k^2},\qquad
k=\frac{k_a}{2}\sqrt{\frac{k_d}{k_r}}. \tag{3}$$

If splitting and recombination are both fast compared with consumption, the first term is negligible. Molecules and atoms are then nearly in equilibrium, $c\propto\sqrt{C_i}$, and

$$F=k\sqrt{C_i}. \tag{4}$$

The neglected term is small when $F\gg k^2/k_d$. The half-order law therefore needs a sufficiently large flux, a condition taken up again below.

## Flux through the oxide

Let $x$ be the oxide thickness, $D$ the diffusivity of O₂ in the oxide, and $C^*$ its concentration at the outer surface. For the moment the gas offers no resistance, so Henry's law gives $C^*=Hp$, where $p$ is the oxygen pressure. The constants $D$, $H$ and $k$ do not depend on pressure. The equations hold in any consistent units, atomic units included.

Growth is slow enough for the concentration profile to be taken as steady, and therefore linear. The diffusive flux equals the reaction rate:

$$\frac{D(C^*-C_i)}{x}=k\sqrt{C_i}. \tag{5}$$

Define

$$u=\sqrt{\frac{C_i}{C^*}},\qquad L=\frac{D\sqrt{C^*}}{k},\qquad \xi=\frac{x}{L}. \tag{6}$$

Multiplying (5) by $x/(DC^*)$ turns its left side into $1-u^2$ and its right side into $kxu/(D\sqrt{C^*})=\xi u$. Thus

$$u^2+\xi u-1=0. \tag{7}$$

Since $u$ is a square root of a concentration ratio, it cannot be negative, which selects

$$u=\frac{\sqrt{\xi^2+4}-\xi}{2}=\frac{2}{\sqrt{\xi^2+4}+\xi}. \tag{8}$$

The second form follows on multiplying numerator and denominator by $\sqrt{\xi^2+4}+\xi$.

The length $L$ separates reaction control from diffusion control. For $x\ll L$, $u\to1$: the oxygen concentration is nearly uniform across the oxide. For $x\gg L$, $u\simeq1/\xi$, and the interface is depleted as $C_i/C^*\simeq(L/x)^2$. The length itself grows as $\sqrt p$, so "thin" and "thick" have meaning only at a stated pressure.

## The growth law

Let $N$ be the number of O₂ molecules built into a unit volume of oxide. Then $N\,dx/dt=F=k\sqrt{C^*}\,u$, or

$$\frac{dx}{dt}=v_0u,\qquad v_0=\frac{k\sqrt{C^*}}{N}=\frac{k\sqrt{Hp}}{N}. \tag{9}$$

Here $v_0$ is the rate at vanishing thickness. The natural unit of time is

$$T=\frac{L}{v_0}=\frac{D\sqrt{C^*}}{k}\,\frac{N}{k\sqrt{C^*}}=\frac{ND}{k^2}. \tag{10}$$

The concentration has cancelled, so $T$ does not depend on pressure. With $\tau=t/T$, (9) becomes $d\xi/d\tau=u$. Separating variables and using (8), for an initially bare surface,

$$\tau=\int_0^\xi\frac{ds}{u(s)}=\frac12\int_0^\xi\left(s+\sqrt{s^2+4}\right)ds. \tag{11}$$

The second integral is

$$\int_0^\xi\sqrt{s^2+4}\,ds=\frac{\xi}{2}\sqrt{\xi^2+4}+2\,\mathrm{arsinh}\frac{\xi}{2}. \tag{12}$$

To confirm it, differentiate the right side: the result is $(\xi^2+4+\xi^2+4)/(2\sqrt{\xi^2+4})=\sqrt{\xi^2+4}$, and both sides vanish at $\xi=0$. Hence

$$\frac tT=G\!\left(\frac xL\right),\qquad
G(\xi)=\frac{\xi^2}{4}+\frac{\xi}{4}\sqrt{\xi^2+4}+\mathrm{arsinh}\frac{\xi}{2}. \tag{13}$$

## Thin and thick oxides

For small $\xi$, $\sqrt{\xi^2+4}=2+\xi^2/4+\dots$, so the integrand $1/u$ is $1+\xi/2+\xi^2/8+\dots$. Integration gives

$$\tau=\xi+\frac{\xi^2}{4}+\frac{\xi^3}{24}+\dots \tag{14}$$

The first term is $x=v_0t$. By (9), thin-oxide growth is proportional to $\sqrt p$.

For large $\xi$, the expansion $\sqrt{\xi^2+4}=\xi(1+2/\xi^2-2/\xi^4+\dots)$ gives

$$\frac{\xi}{4}\sqrt{\xi^2+4}=\frac{\xi^2}{4}+\frac12-\frac1{2\xi^2}+\dots \tag{15}$$

and, because $\mathrm{arsinh}(\xi/2)=\ln[(\xi+\sqrt{\xi^2+4})/2]$,

$$\mathrm{arsinh}\frac{\xi}{2}=\ln\xi+\frac1{\xi^2}+\dots \tag{16}$$

Adding the pieces of $G$,

$$\tau=\frac{\xi^2}{2}+\ln\xi+\frac12+\frac1{2\xi^2}+\dots \tag{17}$$

Multiply by $2L^2$ and drop the terms that vanish at large $\xi$:

$$x^2\simeq Bt-2L^2\ln\frac xL-L^2,\qquad
B=\frac{2L^2}{T}=2Lv_0. \tag{18}$$

Inserting $L$ and $v_0$,

$$B=2\,\frac{D\sqrt{C^*}}{k}\,\frac{k\sqrt{C^*}}{N}
=\frac{2DC^*}{N}=\frac{2DHp}{N}. \tag{19}$$

The rate constant has disappeared, and with it the square root. Once the interface is depleted, the flux is the largest that diffusion can carry, $DC^*/x$, whatever the reaction order. Linear pressure dependence of $B$ thus expresses molecular dissolution and transport; it says nothing about the reaction.

The approach to this limit does depend on the order. A first-order reaction $F=k_1C_i$ in series with diffusion gives $F=C^*/(1/k_1+x/D)$. Integrating $N\,dx/dt=F$ and multiplying by $2D/N$ gives the familiar law

$$x^2+Ax=Bt,\qquad A=\frac{2D}{k_1}. \tag{20}$$

Its correction to the parabola is linear in $x$. In (18) it is logarithmic, because the half-order interface needs a concentration that falls as $1/x^2$ instead of $1/x$.

## Comparing pressures

The rate at a fixed thickness has a pressure exponent between the two limits. Write $R=dx/dt$. Since $(\xi+\sqrt{\xi^2+4})/2=e^{\mathrm{arsinh}(\xi/2)}$, (8) says $\ln u=-\mathrm{arsinh}(\xi/2)$, whose derivative is $-1/\sqrt{\xi^2+4}$. At fixed $x$, $\xi\propto p^{-1/2}$, so $d\xi/d\ln p=-\xi/2$. Therefore

$$n=\left.\frac{\partial\ln R}{\partial\ln p}\right|_x
=\frac12+\frac{\xi}{2\sqrt{\xi^2+4}}. \tag{21}$$

The exponent rises from 1/2 to 1 as the oxide thickens.

At a fixed time the comparison is different. The left side of (13) is independent of pressure, so $x/L$ is too, and

$$x(t,p)=L(p)\,G^{-1}(t/T)\propto\sqrt p. \tag{22}$$

This holds at every thickness within the model, for an initially bare surface. It agrees with $B\propto p$, because a parabolic thickness is $\sqrt{Bt}$. The first-order law (20) scales differently: $A$ is independent of pressure and $B\propto p$, so $x$ depends only on the product $pt$.

An initial oxide $x_0$ changes (13) to $t/T=G(x/L)-G(x_0/L)$ and breaks (22). With $x_0=1.5$ nm and the parameters below, the total thickness at 0.1 h has an average exponent of only 0.36 between 76 and 760 Torr. The growth rate has not lost its square-root law; the fixed 1.5 nm dilutes the change in total thickness.

## Worked example

The inputs are rough typical values for dry oxidation near 1273 K. At 760 Torr, take $C^*=5.0\times10^{16}$ cm⁻³, $D=7.0\times10^{-9}$ cm²/s and $v_0=70$ nm/h. An oxide density of 2.2 g/cm³ and a molar mass of 60.08 g/mol, with one O₂ per SiO₂, give $N=2.205\times10^{22}$ cm⁻³. From (19),

$$B=\frac{2(7.0\times10^{-9})(5.0\times10^{16})}{2.205\times10^{22}}\ \mathrm{cm^2/s}
=11428\ \mathrm{nm^2/h}, \tag{23}$$

or 0.0114 µm²/h. Equations (18) and (10) then give $L=B/(2v_0)=11428/140=81.6$ nm and $T=81.6/70=1.166$ h.

At $x=100$ nm, $\xi=100/81.6=1.225$. Equation (8) gives $u=(2.345-1.225)/2=0.560$, so $C_i/C^*=u^2=0.314$ and the rate is $0.560\times70=39.2$ nm/h. The time follows from (13):

$$t=1.166\,(0.375+0.718+0.580)\ \mathrm h=1.95\ \mathrm h. \tag{24}$$

Neither limit describes this oxide well. The exponent (21) is 0.76, and $2xR$, which tends to $B$ in a thick oxide, has reached 69% of it. At 10 nm the exponent is 0.53; at 1000 nm it is 0.99. These values belong to 760 Torr. At 7600 Torr, $L=258$ nm, and a 300 nm oxide that was mainly diffusion-controlled at 760 Torr is again in the transition region.

For comparison, give a first-order model the same $v_0$ and $B$ at 760 Torr. After one hour the half-order thicknesses at 76, 760 and 7600 Torr are 18.5, 58.4 and 185 nm; the first-order values are 6.7, 52.9 and 266 nm. At 760 Torr alone the models differ by about 10%, which adjusted constants could largely hide. Varying the pressure at one fixed time is not enough either: a first-order law with a negligible linear term gives $x=\sqrt{Bt}\propto\sqrt p$ and can match the whole one-hour series. Varying pressure and time together separates the models, provided the data include oxides whose thickness is not much larger than $L$; in thicker oxides both models approach $x=\sqrt{Bt}$. Any first-order law (20) gives equal thicknesses for equal $pt$, whereas the half-order model gives 94.8 nm after 10 h at 76 Torr, 58.4 nm after 1 h at 760 Torr and 21.7 nm after 0.1 h at 7600 Torr.

## Reading constants from growth data

For the first-order law, a plot of $1/R$ against $x$ is a straight line of slope $2/B$. In the half-order model, (8) and (9) give

$$\frac1R=\frac{\xi+\sqrt{\xi^2+4}}{2v_0},\qquad
\frac{d}{dx}\frac1R=\frac{1}{v_0L}\,\frac12\left(1+\frac{\xi}{\sqrt{\xi^2+4}}\right)=\frac{2n}{B}, \tag{25}$$

where $v_0L=B/2$ was used. Interpreting the local slope as $2/B_{\rm app}$ therefore yields

$$B_{\rm app}=\frac Bn. \tag{26}$$

In a thin oxide this is twice the true parabolic coefficient. In the example it is 21538 nm²/h at 10 nm and 11503 nm²/h at 1000 nm, against $B=11428$ nm²/h.

The tangent's intercept at $x=0$ is also misleading. Subtracting $x$ times the slope from $1/R$ leaves

$$\frac1{v_{\rm app}}=\frac1{2v_0}\left(\sqrt{\xi^2+4}-\frac{\xi^2}{\sqrt{\xi^2+4}}\right)
=\frac{2}{v_0\sqrt{\xi^2+4}}. \tag{27}$$

The apparent initial rate $v_{\rm app}=v_0\sqrt{\xi^2+4}/2$ approaches $v_0$ only for thin oxides. For $x\gg L$ it tends to $v_0x/(2L)=v_0^2x/B$, which is independent of pressure at fixed thickness, because $v_0^2$ and $B$ are both proportional to $p$. Thick-oxide data read in this way would hide the square root.

## When the half-order regime is lost

Now restore the first term of (3), and add a gas film through which $F=h(C^*-C_0)$, where $C_0$ is the actual concentration at the outer oxide surface and $h$ is taken independent of pressure. Diffusion gives $C_0-C_i=Fx/D$. Adding the concentration drops,

$$C^*=\frac Fh+\frac{Fx}{D}+\frac F{k_d}+\frac{F^2}{k^2}
=\frac{F(x+a)}D+\frac{F^2}{k^2},\qquad a=\frac Dh+\frac D{k_d}. \tag{28}$$

With $F=k\sqrt{C^*}\,u$, division by $C^*$ reproduces (7), with $\xi$ replaced by $(x+a)/L$. The extra resistances act like an added oxide thickness $a$. Since $2xR\to2xv_0L/(x+a)\to B$ as $x\to\infty$, the parabolic coefficient is unchanged.

The thin limit is more fragile. Its exponent is (21) evaluated at $\xi=a/L$, and $L\propto\sqrt p$. If $a\ll L$, the square-root law survives to a good approximation, though the fixed-time law (22) is then no longer exact either. At pressures so low that $L\ll a$, $u\simeq L/(x+a)$ and $R\simeq B/[2(x+a)]$, which is linear in pressure even at $x=0$. For an assumed dissociation length $a=5$ nm, the initial exponent is 0.515 at 760 Torr, 0.65 at 7.6 Torr and 0.85 at 0.76 Torr; $L$ equals $a$ at 2.85 Torr.

The interface law also changes in a very thick oxide, because the flux falls. Without a gas film, the two terms of (3) are equal when $F=k^2/k_d$, that is, when $u=a/L$. Putting this into $u^2+u(x+a)/L=1$ gives

$$x=\frac{L^2}{a}-2a, \tag{29}$$

about 1320 nm at 760 Torr. There $C_i/C^*$ is $2(a/L)^2$, below 1%, so diffusion already controls growth and the change hardly affects the rate.

The steady profile assumed in (5) requires little stored oxygen, $C^*/N\ll1$. Solving the time-dependent diffusion equation with a moving interface, from $\xi=0.05$ over a time $10T$, changes the final thickness relative to the steady-profile result by −0.30% for $C^*/N=0.02$ and −0.15% for 0.01. The error is thus nearly linear in this ratio. Scaled to the example's $2.27\times10^{-6}$, it is about $-3\times10^{-7}$. A gas film with a transfer speed of 1 cm/s would lower the surface pressure by a fraction of about $7\times10^{-6}$ initially, also negligible.

## Relation to real dry oxides

The value of $B$ has the usual size for dry oxidation near 1273 K, roughly 0.01 µm²/h, and molecular O₂ is the accepted diffusing species. The half-order reaction is a hypothesis here, not a result of the example. Measured pressure exponents of the linear rate constant in dry oxidation lie between the two orders, roughly 0.6 to 0.8, so the pure half-order law is a limiting case rather than a description of real dry oxides. Real dry oxides visibly break the assumption that one rate law holds from the start: the first few tens of nanometres, roughly, grow faster than a linear-parabolic law predicts. Suppose an extra rate of 140 nm/h that decays over 7 nm, both rough values. At 760 Torr the thickness then rises from 6.9 to 12.5 nm at 0.1 h, from 58.4 to 64.3 nm at 1 h, and by less than 1% at 10 h. The exponent at 5 nm becomes 0.26 if the extra rate is independent of pressure and 0.76 if it is linear. An exponent measured in so thin an oxide therefore cannot by itself establish the reaction order. Crystal orientation matters too: an interface rate larger by a rough factor of 1.7 raises the one-hour thickness by 35%, and one smaller by the same factor lowers it by 34%. A furnace error of +5 K, with rough activation energies of 2.0 eV for $v_0$ and 1.2 eV for $B$, raises it by about 6%. A pressure series meant to reveal the half order should therefore hold orientation and temperature fixed, and compare rates at equal thickness where the fast initial growth has faded but $x$ is still well below $L$ at the lowest pressure used. With the extra rate assumed above, the average exponent at 35 nm between 760 and 7600 Torr is 0.56 if that rate is independent of pressure and 0.58 if it is linear; the first-order law (20) alone would give 1. The half-order model without any extra rate already gives 0.56 there, because 35 nm is $0.43L$ at 760 Torr. Between 76 and 760 Torr the two values are 0.66 and 0.69, because $L$ is only 25.8 nm at 76 Torr. The remaining values are in the numerical output.

## Computed results

```
Inputs: T = 1273 K, reference p = 760 Torr
O2 solubility at reference p = 5.00e+16 cm^-3
O2 diffusivity = 7.00e-09 cm^2/s
Oxide density = 2.2 g/cm^3, molar mass = 60.08 g/mol
O2 needed per oxide volume N = 2.205e+22 cm^-3
Initial rate at reference p = 70.0 nm/h
Pressure-independent time unit T = 1.166 h
p=76 Torr: L=25.8 nm, v0=22.1 nm/h, B=1143 nm^2/h
  half order, x at 0.1, 1, 10 h = 2.17, 18.45, 94.77 nm
  first order, x at 0.1, 1, 10 h = 0.70, 6.72, 52.87 nm
p=760 Torr: L=81.6 nm, v0=70.0 nm/h, B=11428 nm^2/h
  half order, x at 0.1, 1, 10 h = 6.85, 58.35, 299.70 nm
  first order, x at 0.1, 1, 10 h = 6.72, 52.87, 266.14 nm
p=7600 Torr: L=258.1 nm, v0=221.4 nm/h, B=114276 nm^2/h
  half order, x at 0.1, 1, 10 h = 21.67, 184.52, 947.74 nm
  first order, x at 0.1, 1, 10 h = 52.87, 266.14, 990.49 nm
B at 760 Torr converted = 0.0114 um^2/h
Numerical exponent, thin rate = 0.50000
Numerical exponent, thick B = 1.00000
At 100 nm, 760 Torr: x/L = 1.2251, u = 0.5601
  Ci/C* = 0.3138, rate = 39.21 nm/h
  time to reach 100 nm = 1.951 h
x=10 nm, 760 Torr: exponent=0.5306, apparent B=21538 nm^2/h, 2x*rate/B=0.1152
x=30 nm, 760 Torr: exponent=0.5904, apparent B=19357 nm^2/h, 2x*rate/B=0.3061
x=100 nm, 760 Torr: exponent=0.7612, apparent B=15013 nm^2/h, 2x*rate/B=0.6862
x=300 nm, 760 Torr: exponent=0.9392, apparent B=12168 nm^2/h, 2x*rate/B=0.9352
x=1000 nm, 760 Torr: exponent=0.9935, apparent B=11503 nm^2/h, 2x*rate/B=0.9934
Fast initial growth: extra rate 140 nm/h, decay 7 nm (rough)
  x with it at 0.1, 1, 10 h, 760 Torr = 12.47, 64.26, 301.87 nm
  exponent at 5 nm if extra rate ~ p^0: 0.256, if ~ p^1: 0.759
Native oxide 1.5 nm: exponent of x at 0.1 h, 76 to 760 Torr = 0.362
Orientation, interface rate x1.7: x at 1 h changes 34.8 %
Activation energies: rate 2.0 eV, B 1.2 eV (rough)
  furnace +5 K: x at 1 h changes 5.69 %
Gas film, transfer 1.0 cm/s: relative pressure drop = 7.4e-06
Stored oxidant C*/N = 2.27e-06
  relative thickness shift at t = 10 T = -3.4e-07
Moving-boundary shift: C*/N=0.02: -3.007e-03, 0.01: -1.509e-03
Dissociation length a = 5.0 nm (assumed); initial exponents:
  0.8 Torr: 0.848, 7.6 Torr: 0.646, 76.0 Torr: 0.548, 760.0 Torr: 0.515
  L equals a at p = 2.85 Torr
  half-order interface law gives way near x = 1323 nm at 760 Torr
```
